**Magnetoresistance mobility with a field-independent series resistance**

For a wide, short channel with zero-field resistance $R_c$ and a series resistance $R_s$ that does not depend on the magnetic field $B$, the reading $\sqrt{R(B)/R(0)-1}/B$ equals $\mu/\sqrt{1+R_s/R_c}$, where $R$ is the total resistance and $\mu$ the mobility. The program integrates the electron's motion between collisions and asserts that the resulting circuit reads $\mu/\sqrt2$ when $R_s=R_c$. A finite-element solution with distributed access regions asserts the same law for $R_s/R_c=1$ and 2, without imposing an equipotential at the junctions. Further assertions cover the finite-width correction, magnetoresistance of the access regions, a spread of relaxation times and elongated valleys. In the example, a channel of 200 cm²/Vs reads 141.4 cm²/Vs at 10 T. If the access regions have a mobility of 80 cm²/Vs and their own magnetoresistance, the reading is 152.3 cm²/Vs, so the factor $\sqrt2$ no longer holds. The ballistic correction is printed as an estimate that treats the ballistic resistance as independent of the field.

## Verification by program

```python
"""
Result under test: a field-independent series resistance Rs equal to the
zero-field channel resistance Rc divides the geometric-magnetoresistance
mobility reading, sqrt(R(B)/R(0)-1)/B, by sqrt(2).
B: magnetic field normal to the channel; mu: mobility; beta = mu*B;
L, W: channel length and width; tau: relaxation time; m: effective mass.
The kinetic part uses atomic units; the finite-element part uses L = 1 and
unit zero-field sheet conductance. The device example uses SI internally.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp, quad, dblquad
from scipy.optimize import brentq
from scipy.sparse import diags, kron
from scipy.sparse.linalg import spsolve
from scipy.special import zeta


def reading(r_zero, r_field, field):
    return np.sqrt(r_field / r_zero - 1) / field


def kinetic_mobility(mass_x, mass_y, tau, field):
    """Mean velocity per unit force from the motion between collisions.

    The Hall field is zero. Time is counted in units of tau, and the
    velocity is averaged over exponentially distributed free times.
    """
    def motion(t, state):
        vx, vy, _ = state
        return [tau * (1 - vy * field) / mass_x,
                tau * vx * field / mass_y,
                np.exp(-t) * vx]
    run = solve_ivp(motion, (0, 40), [0, 0, 0], method="DOP853",
                    rtol=1e-11, atol=1e-9)
    assert run.success
    return run.y[2, -1]


def line_matrices(weights, h):
    """Weighted 1D linear-element stiffness, mass and mixed matrices."""
    w = np.asarray(weights, float)
    left = np.r_[w, 0.0]
    right = np.r_[0.0, w]
    stiff = diags([-w, left + right, -w], [-1, 0, 1]) / h
    mass = diags([w, 2 * (left + right), w], [-1, 0, 1]) * h / 6
    mixed = diags([w, right - left, -w], [-1, 0, 1]) / 2
    return stiff, mass, mixed


def conductance(width, beta, access=0.0, beta_access=0.0, h=0.1):
    """Current at unit voltage; access length is split between both ends."""
    n_side = round(access / 2 / h)
    n_channel = round(1 / h)
    hall = np.r_[np.full(n_side, beta_access), np.full(n_channel, beta),
                 np.full(n_side, beta_access)]
    sigma = 1 / (1 + hall**2)
    kx, mx, _ = line_matrices(sigma, h)
    _, _, cx = line_matrices(sigma * hall, h)
    ky, my, cy = line_matrices(np.ones(round(width / h)), h)
    matrix = (kron(kx, my) + kron(mx, ky)
              - kron(cx, cy.T) + kron(cx.T, cy)).tocsr()
    ny = my.shape[0]
    total = matrix.shape[0]
    potential = np.zeros(total)
    potential[-ny:] = 1
    free = np.arange(ny, total - ny)
    load = -(matrix @ potential)[free]
    potential[free] = spsolve(matrix[free][:, free].tocsc(), load)
    return potential @ (matrix @ potential)


def wide_conductance(beta, access, beta_access=0.0):
    """Interior conductance per width, and conductance at W/L = 12."""
    small = conductance(12, beta, access, beta_access)
    large = conductance(24, beta, access, beta_access)
    return (large - small) / 12, small


def edge_loss(width):
    n = np.arange(1, 2001, 2)
    return 16 / (np.pi**3 * width) * np.sum(
        np.tanh(n * np.pi * width / 2) / n**3)


# Example inputs: round values, roughly a silicon inversion channel
length, width = 100e-9, 10e-6
density, mobility = 1e17, 200e-4
field, temperature, drain_bias = 10.0, 300.0, 10e-3
mass_t, mass_l = 0.19, 0.92
access_mobility = 80e-4
beta = mobility * field

# Kinetic calculation in atomic units
time_au = const.physical_constants["atomic unit of time"][0]
field_au = const.physical_constants["atomic unit of mag. flux density"][0]
mobility_unit = const.e * time_au / const.m_e
mu_au, b_au = mobility / mobility_unit, field / field_au
tau_au = mu_au * mass_t
assert abs(mu_au * b_au / beta - 1) < 1e-7
mu_zero = kinetic_mobility(mass_t, mass_t, tau_au, 0) * mobility_unit
mu_field = kinetic_mobility(mass_t, mass_t, tau_au, b_au) * mobility_unit
assert abs(mu_zero / mobility - 1) < 1e-7
assert abs(mu_zero / mu_field - 1 - beta**2) < 1e-7

# Lumped circuit using the kinetically computed channel resistance
sheet_resistance = 1 / (const.e * density * mu_zero)
r_channel = sheet_resistance * length / width
r_channel_b = length / (width * const.e * density * mu_field)
r_series = r_channel
r_total, r_total_b = r_series + r_channel, r_series + r_channel_b
mu_channel = reading(r_channel, r_channel_b, field)
mu_read = reading(r_total, r_total_b, field)
mu_corrected = mu_read * np.sqrt(1 + r_series / r_channel)
assert abs(mu_channel / mobility - 1) < 1e-5
assert abs(mu_read / mobility - 1 / np.sqrt(2)) < 1e-5
assert abs(mu_corrected / mobility - 1) < 1e-5

# Distributed access regions: no equipotential is imposed at the junctions
fem_ratios = {}
for ratio in (1.0, 2.0):
    g_zero, _ = wide_conductance(0, ratio)
    g_field, g_small = wide_conductance(beta, ratio)
    fem_ratios[ratio] = reading(1 / g_zero, 1 / g_field, beta)
    assert abs(fem_ratios[ratio] - 1 / np.sqrt(1 + ratio)) < 1e-4
    if ratio == 1.0:
        aspect = width / length
        g_device = g_small + g_field * (aspect - 12)
        edge_device = reading(1 / (g_zero * aspect), 1 / g_device, beta)

# Access region with its own magnetoresistance
beta_access = access_mobility * field
g_zero, _ = wide_conductance(0, 1.0)
g_field, _ = wide_conductance(beta, 1.0, beta_access)
access_ratio = reading(1 / g_zero, 1 / g_field, beta)
access_formula = np.sqrt((1 + (access_mobility / mobility)**2) / 2)
assert abs(access_ratio - access_formula) < 1e-4

# Finite-width formula; tolerance covers mesh error and higher field orders
edge_checks = []
for aspect_test in (1, 3):
    small_beta = 0.1
    g0 = conductance(aspect_test, 0, h=1 / 40)
    gb = conductance(aspect_test, small_beta, h=1 / 40)
    coefficient = (g0 / gb - 1) / small_beta**2
    prediction = 1 - edge_loss(aspect_test)
    assert abs(coefficient - prediction) < 0.005
    edge_checks.append((aspect_test, coefficient, prediction))
loss = edge_loss(width / length)
wide_loss = 14 * zeta(3) / np.pi**3 * length / width
assert abs(loss / wide_loss - 1) < 1e-5

# Degeneracy, with all electrons in the two lowest valleys (spin included)
thermal = const.k * temperature
mass_si = mass_t * const.m_e
states = 4 * mass_si * thermal / (2 * np.pi * const.hbar**2)
eta = np.log(np.expm1(density / states))


def occupation(x, level):
    return 1 / (np.exp(x - level) + 1)


def fermi_slope(x):
    return 1 / (4 * np.cosh((x - eta) / 2)**2)


eta_check = brentq(lambda y: quad(occupation, 0, 60, args=(y,))[0]
                   - density / states, -10, 20)
assert abs(eta - eta_check) < 1e-6


def transport_average(function):
    top = quad(lambda x: x * function(x) * fermi_slope(x), 0, 60,
               epsabs=1e-12, epsrel=1e-11, limit=200)[0]
    bottom = quad(lambda x: x * fermi_slope(x), 0, 60,
                  epsabs=1e-12, epsrel=1e-11, limit=200)[0]
    return top / bottom


mean_energy = transport_average(lambda x: x)


def spread_reading(b):
    sigma = transport_average(
        lambda x: (x / mean_energy) / (1 + (b * x / mean_energy)**2))
    return reading(1, 1 / sigma, b)


spread_weak = np.sqrt(transport_average(lambda x: (x / mean_energy)**3))
assert abs(spread_reading(0.01) / spread_weak - 1) < 0.001
spread_finite = spread_reading(beta)

# Limiting case of four elongated valleys, equal occupation and equal tau
pairs = ((mass_t, mass_l), (mass_l, mass_t))
valley_zero = np.mean([kinetic_mobility(a, b, tau_au, 0) for a, b in pairs])
valley_b = np.mean([kinetic_mobility(a, b, tau_au, b_au) for a, b in pairs])
valley_ratio = reading(1 / valley_zero, 1 / valley_b, b_au) / valley_zero
valley_formula = 2 * np.sqrt(mass_t * mass_l) / (mass_t + mass_l)
assert abs(valley_ratio - valley_formula) < 1e-5

# Ballistic conductance per width from the count of transverse modes
mode_integral = quad(lambda x: np.sqrt(2 * x) / np.pi * fermi_slope(x),
                     0, 60, limit=200)[0]
flux_integral = dblquad(
    lambda ky, kx: kx * fermi_slope((kx**2 + ky**2) / 2) / (2 * np.pi)**2,
    0, 9, -9, 9, epsabs=1e-7, epsrel=1e-7)[0]
assert abs(mode_integral / (2 * np.pi) / flux_integral - 1) < 1e-5
wave_number = np.sqrt(mass_si * thermal) / const.hbar
g_ballistic = 4 * const.e**2 / const.h * wave_number * mode_integral
free_path = 1 / (sheet_resistance * g_ballistic)
ballistic_factor = 1 / np.sqrt(1 + free_path / length)

# Landau quantization and heating scales
tau = mobility * mass_si / const.e
cyclotron = const.hbar * field / mass_si * 1e3
broadening = const.hbar / tau / const.e * 1e3
channel_drop = drain_bias * r_channel / r_total
drift_speed = mobility * channel_drop / length

print(f"Channel length: {length*1e9:.0f} nm")
print(f"Channel width: {width*1e9:.0f} nm")
print(f"Electron density: {density*1e-4:.1e} cm^-2")
print(f"Input drift mobility: {mobility*1e4:.1f} cm2/Vs")
print(f"Magnetic field: {field:.1f} T")
print(f"Temperature: {temperature:.0f} K")
print(f"Drain bias: {drain_bias*1e3:.1f} mV")
print(f"Transverse mass: {mass_t:.2f} electron masses")
print(f"Longitudinal mass: {mass_l:.2f} electron masses")
print(f"mu B: {beta:.4f} (no unit)")
print(f"(mu B)^2: {beta**2:.4f} (no unit)")
print(f"Sheet resistance: {sheet_resistance:.1f} ohm per square")
print(f"Channel resistance, B=0: {r_channel:.3f} ohm")
print(f"Channel resistance, with B: {r_channel_b:.3f} ohm")
print(f"Series resistance: {r_series:.3f} ohm")
print(f"Total resistance, B=0: {r_total:.3f} ohm")
print(f"Total resistance, with B: {r_total_b:.3f} ohm")
print(f"Resistance increase: {r_total_b-r_total:.3f} ohm")
print(f"Relative increase, channel: {r_channel_b/r_channel-1:.5f}")
print(f"Relative increase, total: {r_total_b/r_total-1:.5f}")
print(f"Reading, channel alone: {mu_channel*1e4:.2f} cm2/Vs")
print(f"Reading, with series part: {mu_read*1e4:.2f} cm2/Vs")
print(f"Same reading: {mu_read/mobility_unit:.1f} atomic units")
print(f"Atomic mobility unit: {mobility_unit*1e4:.6f} cm2/Vs")
print(f"Ratio channel/series reading: {mu_channel/mu_read:.5f}")
print(f"Reading lowered by: {100*(1-mu_read/mu_channel):.2f} percent")
print(f"Corrected mobility: {mu_corrected*1e4:.2f} cm2/Vs")
for ratio, value in fem_ratios.items():
    print(f"Field solution, Rs/Rc={ratio:.0f}: reading/mu {value:.5f}")
for aspect_test, value, prediction in edge_checks:
    print(f"W/L={aspect_test}: coefficient {value:.4f}, "
          f"formula {prediction:.4f}")
print(f"Edge loss g, example: {loss:.5f} (no unit)")
print(f"Channel reading factor from edges: {np.sqrt(1-loss):.5f}")
print(f"Distributed device with edges: reading/mu {edge_device:.5f}")
print(f"Access mobility, rough: {access_mobility*1e4:.1f} cm2/Vs")
print(f"With access MR: reading/mu {access_ratio:.5f}")
print(f"With access MR: reading {access_ratio*mobility*1e4:.2f} cm2/Vs")
print(f"Fermi level above band edge: {eta:.3f} kT")
print(f"tau~energy, weak field: reading/drift {spread_weak:.4f}")
print(f"tau~energy, example field: reading/drift {spread_finite:.4f}")
print(f"Elongated valleys: reading/drift {valley_ratio:.4f}")
print(f"Ballistic length: {free_path*1e9:.2f} nm")
print(f"Ballistic length / L: {free_path/length:.4f}")
print(f"Ballistic channel-reading factor: {ballistic_factor:.4f}")
print(f"Thermal energy: {thermal/const.e*1e3:.2f} meV")
print(f"Cyclotron energy: {cyclotron:.2f} meV")
print(f"Level broadening hbar/tau: {broadening:.2f} meV")
print(f"Channel voltage drop: {channel_drop*1e3:.2f} mV")
print(f"Drift speed: {drift_speed*100:.2e} cm/s")
print("success")
```

Output:

```
Channel length: 100 nm
Channel width: 10000 nm
Electron density: 1.0e+13 cm^-2
Input drift mobility: 200.0 cm2/Vs
Magnetic field: 10.0 T
Temperature: 300 K
Drain bias: 10.0 mV
Transverse mass: 0.19 electron masses
Longitudinal mass: 0.92 electron masses
mu B: 0.2000 (no unit)
(mu B)^2: 0.0400 (no unit)
Sheet resistance: 3120.8 ohm per square
Channel resistance, B=0: 31.208 ohm
Channel resistance, with B: 32.456 ohm
Series resistance: 31.208 ohm
Total resistance, B=0: 62.415 ohm
Total resistance, with B: 63.663 ohm
Resistance increase: 1.248 ohm
Relative increase, channel: 0.04000
Relative increase, total: 0.02000
Reading, channel alone: 200.00 cm2/Vs
Reading, with series part: 141.42 cm2/Vs
Same reading: 3324.1 atomic units
Atomic mobility unit: 0.042544 cm2/Vs
Ratio channel/series reading: 1.41421
Reading lowered by: 29.29 percent
Corrected mobility: 200.00 cm2/Vs
Field solution, Rs/Rc=1: reading/mu 0.70711
Field solution, Rs/Rc=2: reading/mu 0.57735
W/L=1: coefficient 0.4994, formula 0.5000
W/L=3: coefficient 0.8184, formula 0.8191
Edge loss g, example: 0.00543 (no unit)
Channel reading factor from edges: 0.99728
Distributed device with edges: reading/mu 0.70324
Access mobility, rough: 80.0 cm2/Vs
With access MR: reading/mu 0.76158
With access MR: reading 152.32 cm2/Vs
Fermi level above band edge: 2.345 kT
tau~energy, weak field: reading/drift 1.3028
tau~energy, example field: reading/drift 1.2747
Elongated valleys: reading/drift 0.7533
Ballistic length: 12.72 nm
Ballistic length / L: 0.1272
Ballistic channel-reading factor: 0.9419
Thermal energy: 25.85 meV
Cyclotron energy: 6.09 meV
Level broadening hbar/tau: 30.47 meV
Channel voltage drop: 5.00 mV
Drift speed: 1.00e+05 cm/s
success
```
